# Roughness and growth exponents of the one-dimensional Edwards-Wilkinson equation: a program that tests the result

```python
# Result under test: for dh/dt = nu h_xx + eta, <eta eta'> = 2 D delta delta,
# on a periodic line of length L with a flat start, the squared width is
#   w^2 = (2D/(nu L)) sum_{n>=1} (1 - exp(-2 nu k^2 t)) / k^2,  k = 2 pi n / L,
# hence w^2 -> D L/(12 nu) at late times (roughness exponent 1/2) and
# w^2 -> D sqrt(2t/(pi nu)) at early times (growth exponent 1/4).
# Microscopic model: columns of spacing a, neighbours differ by +-b; a local
# minimum gains, and a local maximum loses, a brick of height 2b at rate p.
# Its continuum parameters are nu = p a^2 and D = p a b^2.
import numpy as np
from scipy.linalg import expm, eigh_tridiagonal
from scipy.special import erfc, ive

MODES = np.arange(1, 200001, dtype=float)


def fourier_width_sq(t, length=1.0, nu=1.0, noise=1.0):
    """Explicit mode sum, with the tail of sum 1/n^2 added."""
    decay = 8 * np.pi**2 * nu * t / length**2
    total = np.sum(-np.expm1(-decay * MODES**2) / MODES**2)
    total += 1 / (MODES[-1] + 0.5)
    return noise * length / (2 * np.pi**2 * nu) * total


def line_covariance(x, t):
    """Equal-time covariance on the infinite line, nu = D = 1."""
    return (np.sqrt(2 * t / np.pi) * np.exp(-x**2 / (8 * t))
            - 0.5 * x * erfc(x / np.sqrt(8 * t)))


def langevin_covariance(n, t, doublings=18):
    """Real-space covariance of the discretised equation, nu = D = L = 1.
    Built by repeated doubling of the time interval; no Fourier modes."""
    one = np.eye(n)
    lap = n**2 * (np.roll(one, 1, 0) + np.roll(one, -1, 0) - 2 * one)
    tau = t / 2**doublings
    cov = 2 * n * (tau * one + tau**2 * lap + 2 / 3 * tau**3 * lap @ lap)
    prop = expm(lap * tau)
    for _ in range(doublings):
        cov = cov + prop @ cov @ prop.T
        prop = prop @ prop
    return cov


# --- Langevin covariance against the mode formulas
t_test = 0.02
width_errors = []
for n in (32, 64):
    cov = langevin_covariance(n, t_test)
    width = np.trace(cov) / n - cov.sum() / n**2
    width_errors.append(abs(width / fourier_width_sq(t_test) - 1))
    # the spatial mean has variance 2 D t / L
    assert abs(cov.sum() / n**2 / (2 * t_test) - 1) < 1e-6
# discretisation error must be small and fall as the spacing squared
assert width_errors[1] < 2e-3
assert 3.5 < width_errors[0] / width_errors[1] < 4.5
x = np.arange(64) / 64
for mode in (1, 2):
    k = 2 * np.pi * mode
    wave = np.exp(1j * k * x) / 64
    power = np.real(wave.conj() @ cov @ wave)
    formula = (1 - np.exp(-2 * k**2 * t_test)) / k**2
    assert abs(power / formula - 1) < 5e-3  # lattice error of order (k a)^2/12

# --- late-time limit, its approach, and the steady height difference
assert abs(fourier_width_sq(10.0) * 12 - 1) < 1e-10
deficit = 1 - 12 * fourier_width_sq(0.05)
assert abs(deficit / (6 / np.pi**2 * np.exp(-8 * np.pi**2 * 0.05)) - 1) < 1e-5
for r in (0.03, 0.2, 0.5):
    kk = 2 * np.pi * MODES
    difference = 4 * np.sum((1 - np.cos(kk * r)) / kk**2)
    assert abs(difference - r * (1 - r)) < 2e-6  # truncated mode sum

# --- early-time form with periodic images
images = np.arange(1, 60)
for t in (1e-4, 0.01, 0.1, 0.5):
    image_form = (line_covariance(0.0, t) - 2 * t
                  + 2 * np.sum(line_covariance(images, t)))
    assert abs(image_form / fourier_width_sq(t) - 1) < 1e-8


def log_slope(func, t, step=1e-3):
    """Effective exponent of the width: half the log slope of its square."""
    return 0.5 * np.log(func(t * np.exp(step)) / func(t * np.exp(-step))) / (2 * step)


scaled_times = (1e-8, 1e-6, 1e-4, 1e-2)
beta_finite = [log_slope(fourier_width_sq, t) for t in scaled_times]
for t, beta in zip(scaled_times, beta_finite):
    s = np.sqrt(2 * np.pi * t)
    assert abs(beta - (0.25 - s / (4 * (1 - s)))) < 1e-5
assert abs(beta_finite[0] - 0.25) < 1e-4


# --- microscopic model; time in units of 1/p, heights in units of b
class Ring:
    """Exact mean squared width from the closed slope correlations."""

    def __init__(self, n):
        self.n = n
        diagonal = np.full(n - 1, -4.0)
        diagonal[[0, -1]] = -2.0
        rates, self.vectors = eigh_tridiagonal(diagonal, np.full(n - 2, 2.0))
        self.rates = np.minimum(rates, 0.0)
        start = (-1.0) ** np.arange(1, n)
        self.amplitudes = self.vectors.T @ start

    def width_sq(self, t):
        corr = self.vectors @ (np.exp(self.rates * t) * self.amplitudes)
        increments = np.concatenate(([1.0], 1 + 2 * np.cumsum(corr)[:-1]))
        return np.cumsum(increments).sum() / (2 * self.n)


def master_width_sq(n, times):
    """Full master equation over all height profiles of a small ring."""
    start = tuple(i % 2 for i in range(n))
    index, queue, moves = {start: 0}, [start], []
    for state in queue:
        for i in range(n):
            left, right = state[i - 1], state[(i + 1) % n]
            if left == right:  # local extremum: add or remove a brick
                new = list(state)
                new[i] = 2 * left - state[i]
                base = new[0]
                new = tuple(v - base for v in new)
                if new not in index:
                    index[new] = len(queue)
                    queue.append(new)
                moves.append((index[new], index[state]))
    generator = np.zeros((len(queue), len(queue)))
    for new, old in moves:
        generator[new, old] += 1
        generator[old, old] -= 1
    widths = np.var(np.array(queue, dtype=float), axis=1)
    return [widths @ expm(generator * t)[:, 0] for t in times], len(queue)


small_times = (0.1, 0.7, 3.0, 60.0)
master, state_count = master_width_sq(8, small_times)
small_ring = Ring(8)
for t, value in zip(small_times, master):
    assert abs(value - small_ring.width_sq(t)) < 1e-9
assert abs(master[-1] - 9 / 12) < 1e-9


def added_roughness(t):
    """Squared width beyond the zigzag value 1/4 on the infinite line."""
    return 2 * t * (ive(0, 4 * t) + ive(1, 4 * t))


N = 1000
ring, quarter_ring = Ring(N), Ring(N // 4)
for t in (0.1, 10.0, 1000.0):
    predicted = 0.25 + added_roughness(t) * (1 - 1 / N) - 2 * t / N
    assert abs(ring.width_sq(t) - predicted) < 1e-7
beta_random = log_slope(added_roughness, 1e-3)
beta_late = log_slope(added_roughness, 1e3)
assert abs(beta_random - 0.5) < 2e-3
assert abs(beta_late - 0.25) < 1e-3

steady_large = ring.width_sq(10 * N**2)
steady_small = quarter_ring.width_sq(10 * (N // 4) ** 2)
assert abs(steady_large - (N + 1) / 12) < 1e-6
alpha_micro = 0.5 * np.log(steady_large / steady_small) / np.log(4)
assert abs(alpha_micro - 0.5) < 2e-3
# same t/L^2 at two lengths: squared widths must differ by the length ratio
collapse = ring.width_sq(0.02 * N**2) / quarter_ring.width_sq(0.02 * (N // 4) ** 2)
assert abs(collapse / 4 - 1) < 0.02  # constant lattice offset in the widths

# --- worked example in nm and s
a, b, p = 0.4, 0.15, 100.0
L, nu, D = N * a, p * a**2, p * a * b**2
w_sat = np.sqrt(D * L / (12 * nu))
t_relax = L**2 / (8 * np.pi**2 * nu)
t_cross = np.pi * L**2 / (288 * nu)
early_at_cross = D * np.sqrt(2 * t_cross / (np.pi * nu))
assert abs(early_at_cross / w_sat**2 - 1) < 1e-12

print(f"column spacing a = {a} nm, half brick height b = {b} nm")
print(f"rate p = {p:.0f} 1/s, columns N = {N}, length L = {L:.0f} nm")
print(f"nu = {nu:.3f} nm^2/s")
print(f"D = {D:.3f} nm^3/s")
print(f"lattice time a^2/nu = {a**2 / nu:.4f} s")
print(f"finite-length time L^2/(2 pi nu) = {L**2 / (2 * np.pi * nu):.1f} s")
print(f"relaxation time L^2/(8 pi^2 nu) = {t_relax:.1f} s")
print(f"crossover time pi L^2/(288 nu) = {t_cross:.1f} s")
print(f"saturated w^2, continuum = {w_sat**2:.4f} nm^2")
print(f"saturated w, continuum = {w_sat:.4f} nm")
print(f"saturated w, microscopic = {b * np.sqrt(steady_large):.4f} nm")
print("squared widths in nm^2: early power law, Fourier sum, microscopic")
for t in (0.001, 0.1, 1.0, 10.0, 100.0, 1000.0):
    power_law = D * np.sqrt(2 * t / (np.pi * nu))
    continuum = fourier_width_sq(t, L, nu, D)
    micro = b**2 * ring.width_sq(p * t)
    if t >= 0.1:
        # only a bounded lattice offset may separate model and continuum
        assert 0.08 < (micro - continuum) / b**2 < 0.25
    print(f"  t = {t:g} s: {power_law:.5f}, {continuum:.5f}, {micro:.5f}")
w_ten = np.sqrt(fourier_width_sq(10.0, L, nu, D))
print(f"w at t = 10 s, Fourier sum = {w_ten:.4f} nm")
print(f"mean-height variance 2Dt/L at t = 10 s = {2 * D * 10 / L:.4f} nm^2")
print("effective growth exponent on a finite line (dimensionless):")
for t, beta in zip(scaled_times, beta_finite):
    print(f"  nu t/L^2 = {t:.0e}: beta_eff = {beta:.5f}")
print(f"microscopic beta of added roughness, p t = 0.001: {beta_random:.4f}")
print(f"microscopic beta of added roughness, p t = 1000: {beta_late:.5f}")
print(f"microscopic alpha from N = {N // 4} and {N}: {alpha_micro:.5f}")
print(f"w^2 ratio, N = {N} to {N // 4}, at nu t/L^2 = 0.02: {collapse:.4f}")
print(f"Langevin test, relative w^2 error, 32 points: {width_errors[0]:.2e}")
print(f"Langevin test, relative w^2 error, 64 points: {width_errors[1]:.2e}")
print(f"master equation, 8 columns: {state_count} profiles")
print(f"master equation, steady w^2/b^2 = {master[-1]:.6f}")
print("tests ok")
```

Output:

```
column spacing a = 0.4 nm, half brick height b = 0.15 nm
rate p = 100 1/s, columns N = 1000, length L = 400 nm
nu = 16.000 nm^2/s
D = 0.900 nm^3/s
lattice time a^2/nu = 0.0100 s
finite-length time L^2/(2 pi nu) = 1591.5 s
relaxation time L^2/(8 pi^2 nu) = 126.7 s
crossover time pi L^2/(288 nu) = 109.1 s
saturated w^2, continuum = 1.8750 nm^2
saturated w, continuum = 1.3693 nm
saturated w, microscopic = 1.3700 nm
squared widths in nm^2: early power law, Fourier sum, microscopic
  t = 0.001 s: 0.00568, 0.00567, 0.00937
  t = 0.1 s: 0.05677, 0.05632, 0.06171
  t = 1 s: 0.17952, 0.17502, 0.18041
  t = 10 s: 0.56770, 0.52270, 0.52774
  t = 100 s: 1.79524, 1.34524, 1.34906
  t = 1000 s: 5.67705, 1.87458, 1.87646
w at t = 10 s, Fourier sum = 0.7230 nm
mean-height variance 2Dt/L at t = 10 s = 0.0450 nm^2
effective growth exponent on a finite line (dimensionless):
  nu t/L^2 = 1e-08: beta_eff = 0.24994
  nu t/L^2 = 1e-06: beta_eff = 0.24937
  nu t/L^2 = 1e-04: beta_eff = 0.24357
  nu t/L^2 = 1e-02: beta_eff = 0.16637
microscopic beta of added roughness, p t = 0.001: 0.4990
microscopic beta of added roughness, p t = 1000: 0.25002
microscopic alpha from N = 250 and 1000: 0.49892
w^2 ratio, N = 1000 to 250, at nu t/L^2 = 0.02: 3.9777
Langevin test, relative w^2 error, 32 points: 2.34e-03
Langevin test, relative w^2 error, 64 points: 5.84e-04
master equation, 8 columns: 70 profiles
master equation, steady w^2/b^2 = 0.750000
tests ok
```
